# Curvature of a Pressure–Temperature Coexistence Line between Two Hafnia Polymorphs: a numerical check

```python
# Result under test: along a two-phase line p(T), with D = tetragonal - monoclinic,
#   p' = DS/DV,  p'' = [DCp/T - 2 p' D(V alpha) + p'^2 D(V kappa)] / DV.
# S, V, Cp: molar entropy, volume, heat capacity at constant pressure;
# alpha: volume expansivity; kappa: isothermal compressibility.
# The line is found by solving equality of Gibbs energies in a quasi-harmonic
# model (Murnaghan static energy, nine Einstein modes per HfO2 unit).
# Internal units: SI per mole. Material parameters are rough typical values.
from collections import namedtuple
from math import exp, expm1, log, tan, radians
from scipy.constants import R, epsilon_0
from scipy.optimize import brentq

GPa, cm3 = 1e9, 1e-6
Phase = namedtuple("Phase", "V0 K0 Kp theta gamma E0")
mono = Phase(20.8*cm3, 190*GPa, 4.0, 500.0, 1.0, 0.0)
tet = Phase(20.0*cm3, 210*GPa, 4.0, 490.0, 1.4, 0.0)
T0, T1, T_use = 2000.0, 1700.0, 400.0


def vibration(ph, V, T):
    """Vibrational free energy, energy and constant-volume heat capacity."""
    theta = ph.theta*(V/ph.V0)**(-ph.gamma)
    x = theta/T
    F = 9*R*(theta/2 + T*log(-expm1(-x)))
    U = 9*R*theta*(0.5 + 1/expm1(x))
    return F, U, 9*R*x*x*exp(x)/expm1(x)**2


def static_energy(ph, V):
    k = ph.Kp
    return (ph.E0 + ph.K0*V/k*((ph.V0/V)**k/(k - 1) + 1)
            - ph.K0*ph.V0/(k - 1))


def volume(ph, p, T):
    def excess(x):
        V = x*ph.V0
        static = ph.K0/ph.Kp*(x**(-ph.Kp) - 1)
        return (static + ph.gamma*vibration(ph, V, T)[1]/V - p)/GPa
    return ph.V0*brentq(excess, 0.8, 1.25, xtol=1e-15)


def gibbs(ph, p, T):
    V = volume(ph, p, T)
    return static_energy(ph, V) + vibration(ph, V, T)[0] + p*V


def enthalpy(ph, p, T):
    V = volume(ph, p, T)
    return static_energy(ph, V) + vibration(ph, V, T)[1] + p*V


def gap(p, T, b):
    return gibbs(b, p, T) - gibbs(mono, p, T)


def line_p(T, b):
    return GPa*brentq(lambda q: gap(q*GPa, T, b), -3, 25, xtol=1e-14)


def line_T(p, b):
    return brentq(lambda T: gap(p, T, b), 600, 2600, xtol=1e-11)


def response(ph, p, T):
    """V, S, Cp, V*alpha, V*kappa, Cv; derivatives taken from definitions."""
    h, dp = 1.0, 0.05*GPa
    V = volume(ph, p, T)
    F, U, Cv = vibration(ph, V, T)
    Cp = (enthalpy(ph, p, T+h) - enthalpy(ph, p, T-h))/(2*h)
    Va = (volume(ph, p, T+h) - volume(ph, p, T-h))/(2*h)
    Vk = -(volume(ph, p+dp, T) - volume(ph, p-dp, T))/(2*dp)
    return V, (U - F)/T, Cp, Va, Vk, Cv


def close(a, b, rel):
    return abs(a - b) <= rel*abs(b)


def line_formula(p, T, b):
    m, t = response(mono, p, T), response(b, p, T)
    dV, dS, dCp, dVa, dVk, dCv = [y - x for x, y in zip(m, t)]
    s = dS/dV
    parts = (dCp/T/dV, -2*s*dVa/dV, s*s*dVk/dV)
    return m, t, (dV, dS, dCp, dVa, dVk, dCv), s, parts


# Set the static energy offset so that both phases coexist at T0 and p = 0.
tet = tet._replace(E0=-gap(0.0, T0, tet))

# Volume and entropy must be the first derivatives of the Gibbs energy.
for ph in (mono, tet):
    V, S = response(ph, GPa, T1)[:2]
    d = 0.02*GPa
    assert close((gibbs(ph, GPa+d, T1) - gibbs(ph, GPa-d, T1))/(2*d), V, 1e-6)
    assert close(-(gibbs(ph, GPa, T1+1) - gibbs(ph, GPa, T1-1))/2, S, 1e-6)

# Slope and curvature of the solved line against the response formula.
checks = []
for T in (T0, T1, T_use):
    h = 5.0
    lo, mid, hi = [line_p(T + j*h, tet) for j in (-1, 0, 1)]
    slope_num, curv_num = (hi - lo)/(2*h), (hi - 2*mid + lo)/h**2
    m, t, D, s, parts = line_formula(mid, T, tet)
    assert close(slope_num, s, 1e-3)
    assert close(curv_num, sum(parts), 2e-3)
    Q = []
    for r in (m, t):
        V, S, Cp, Va, Vk, Cv = r
        assert close(Cp - T*Va**2/Vk, Cv, 1e-4)
        Q.append(Cv/T + Vk*(s - Va/Vk)**2)
    assert min(Q) > 0 and close((Q[1] - Q[0])/D[0], curv_num, 2e-3)
    checks.append((T, mid, slope_num, curv_num, sum(parts), Q))

m, t, D, slope, parts = line_formula(0.0, T0, tet)
dV, dS, dCp, dVa, dVk, dCv = D
curv = sum(parts)

# Shortcut with one mean volume times differences of alpha and kappa.
Vbar = (m[0] + t[0])/2
d_alpha, d_kappa = t[3]/t[0] - m[3]/m[0], t[4]/t[0] - m[4]/m[0]
shortcut = (dCp/T0 - 2*slope*Vbar*d_alpha + slope**2*Vbar*d_kappa)/dV
a_bar = (t[3]/t[0] + m[3]/m[0])/2
k_bar = (t[4]/t[0] + m[4]/m[0])/2
omitted = -2*slope*a_bar + slope**2*k_bar
assert close(checks[0][3] - shortcut, omitted, 2e-2)
assert abs(shortcut/checks[0][3] - 1) > 0.05

# Inverse line T(p), solved separately.
hp = 0.05*GPa
Tlo, Tmid, Thi = [line_T(j*hp, tet) for j in (-1, 0, 1)]
u = dV/dS
inv_curv = -(dCp/T0*u*u - 2*u*dVa + dVk)/dS
assert close((Thi - Tlo)/(2*hp), u, 1e-3)
assert close((Thi - 2*Tmid + Tlo)/hp**2, inv_curv, 2e-3)

# Altered second phase with equal volumes at T0, p = 0: T(p) is stationary.
Vm = volume(mono, 0.0, T0)
f = brentq(lambda y: volume(tet._replace(V0=y*tet.V0), 0.0, T0)/Vm - 1,
           0.98, 1.1, xtol=1e-15)
equal = tet._replace(V0=f*tet.V0, E0=0.0)
equal = equal._replace(E0=-gap(0.0, T0, equal))
a, b = response(mono, 0.0, T0), response(equal, 0.0, T0)
Elo, Emid, Ehi = [line_T(j*hp, equal) for j in (-1, 0, 1)]
equal_num = (Ehi - 2*Emid + Elo)/hp**2
equal_formula = -(b[4] - a[4])/(b[1] - a[1])
assert close(equal_num, equal_formula, 3e-3)
assert abs((Ehi - Elo)/(2*hp)) < 1e-3*abs(u)

# Halving the step must cut the remainders by about 4 and 8.
rem = []
for d in (-40.0, -20.0):
    full = line_p(T0 + d, tet)
    rem.append((full - slope*d, full - slope*d - curv*d*d/2))
ratio1, ratio2 = rem[0][0]/rem[1][0], rem[0][1]/rem[1][1]
assert abs(ratio1 - 4) < 0.3 and abs(ratio2 - 8) < 0.8

# Neglected effects at T1: to first order, an added energy g of tet shifts p
# by -g/DV. For a shift as large as that of the 10 nm grain this is only rough.
p1 = checks[1][1]
V1 = volume(mono, p1, T1)
dV1 = volume(tet, p1, T1) - V1
grain, d_sigma = 10e-9, 0.5
field, d_eps = 2e8, 15.0
shear_stress, angle, hyst = 0.1*GPa, 9.0, 30.0
g_surface = -6*d_sigma*V1/grain
g_field = -0.5*epsilon_0*d_eps*field**2*V1
g_shear = shear_stress*tan(radians(angle))*V1
shift_field = line_p(T1, tet._replace(E0=tet.E0 + g_field)) - p1
assert close(shift_field, -g_field/dV1, 0.03)
bend = curv*(T1 - T0)**2/2
grain_equal = 6*d_sigma*V1/abs(dV1*bend)
dCp_missing = 2.0

print("Inputs: V0 [cm3/mol], K0 [GPa], K', Einstein T [K], Grueneisen")
for name, ph in (("mono", mono), ("tet", tet)):
    print(f" {name}: {ph.V0/cm3:.1f}, {ph.K0/GPa:.0f}, {ph.Kp:.0f}, "
          f"{ph.theta:.0f}, {ph.gamma:.1f}")
print(f"Static energy offset tet-mono: {tet.E0/1e3:.3f} kJ/mol")
print(f"At T0 = {T0:.0f} K, p = 0:")
for name, r in (("mono", m), ("tet", t)):
    print(f" {name}: V = {r[0]/cm3:.4f} cm3/mol, S = {r[1]:.3f}, "
          f"Cp = {r[2]:.3f}, Cv = {r[5]:.3f} J/(mol K)")
    print(f"  alpha = {r[3]/r[0]*1e6:.3f} 1e-6/K, "
          f"kappa = {r[4]/r[0]*GPa*1e3:.4f} 1e-3/GPa")
print(f"DV = {dV/cm3:.5f} cm3/mol; DS = {dS:.4f} J/(mol K)")
print(f"Latent heat T0*DS = {T0*dS/1e3:.3f} kJ/mol")
print(f"DCp = {dCp:.4f}, DCv = {dCv:.5f} J/(mol K)")
print(f"D(V alpha) = {dVa/cm3*1e6:.3f} 1e-6 cm3/(mol K)")
print(f"D(V kappa) = {dVk/cm3*GPa*1e3:.4f} 1e-3 cm3/(mol GPa)")
print(f"Slope p' = {slope/1e6:.4f} MPa/K")
print("Curvature parts [kPa/K2]: heat capacity, expansion, compression")
print(" " + ", ".join(f"{x/1e3:.4f}" for x in parts))
print(f"Curvature p'' from formula = {curv/1e3:.4f} kPa/K2")
print(f"Shortcut with mean volume = {shortcut/1e3:.4f} kPa/K2")
print(f"Terms omitted by shortcut = {omitted/1e3:.4f} kPa/K2")
print(f"dT/dp = {u*GPa:.3f} K/GPa; d2T/dp2 = {inv_curv*GPa**2:.3f} K/GPa2")
print("Solved line: T [K], p [GPa], p' [MPa/K], p'' solved, formula [kPa/K2]")
for T, p, s, c, cf, Q in checks:
    print(f" {T:.0f}, {p/GPa:.4f}, {s/1e6:.4f}, {c/1e3:.4f}, {cf/1e3:.4f}")
print(f"Q at T0: mono {checks[0][5][0]*1e3:.4f}, "
      f"tet {checks[0][5][1]*1e3:.4f} mJ/(mol K2)")
print(f"Equal-volume case d2T/dp2: solved {equal_num*GPa**2:.4f}, "
      f"formula {equal_formula*GPa**2:.4f} K/GPa2")
print(f"Remainder ratios on halving step: {ratio1:.3f}, {ratio2:.3f}")
print("Extrapolation from T0: T [K], linear, quadratic, solved p [GPa]")
for T, p in ((T1, p1), (T_use, checks[2][1])):
    d = T - T0
    print(f" {T:.0f}, {slope*d/GPa:.4f}, "
          f"{(slope*d + curv*d*d/2)/GPa:.4f}, {p/GPa:.4f}")
print(f"Line reaches rough 4 GPa limit at T = {line_T(4*GPa, tet):.1f} K")
print(f"Curvature correction at {T1:.0f} K: {bend/GPa:.4f} GPa")
print(f"Neglected effects as pressure shifts at {T1:.0f} K (rough inputs):")
print(f" surface, {grain*1e9:.0f} nm grain, {d_sigma:.1f} J/m2 lower in tet: "
      f"{-g_surface/dV1/GPa:.2f} GPa")
print(f" grain size where surface shift = curvature correction: "
      f"{grain_equal*1e9:.0f} nm")
print(f" field {field/1e8:.0f} MV/cm, permittivity difference {d_eps:.0f}: "
      f"{shift_field/GPa:.4f} GPa")
print(f" shear stress {shear_stress/GPa:.1f} GPa, angle {angle:.0f} deg: "
      f"{-g_shear/dV1/GPa:.3f} GPa")
print(f" hysteresis {hyst:.0f} K: {abs(checks[1][2])*hyst/GPa:.3f} GPa")
print(f"Missing DCp of {dCp_missing:.0f} J/(mol K) changes p'' at T0 by "
      f"{dCp_missing/T0/dV/1e3:.3f} kPa/K2")
print("verified")
```

Running it gives:

```
Inputs: V0 [cm3/mol], K0 [GPa], K', Einstein T [K], Grueneisen
 mono: 20.8, 190, 4, 500, 1.0
 tet: 20.0, 210, 4, 490, 1.4
Static energy offset tet-mono: 5.559 kJ/mol
At T0 = 2000 K, p = 0:
 mono: V = 21.6390 cm3/mol, S = 181.706, Cp = 77.500, Cv = 74.471 J/(mol K)
  alpha = 20.338 1e-6/K, kappa = 5.9095 1e-3/GPa
 tet: V = 21.0826 cm3/mol, S = 185.762, Cp = 80.237, Cv = 74.508 J/(mol K)
  alpha = 27.461 1e-6/K, kappa = 5.5501 1e-3/GPa
DV = -0.55641 cm3/mol; DS = 4.0567 J/(mol K)
Latent heat T0*DS = 8.113 kJ/mol
DCp = 2.7367, DCv = 0.03696 J/(mol K)
D(V alpha) = 138.850 1e-6 cm3/(mol K)
D(V kappa) = -10.8658 1e-3 cm3/(mol GPa)
Slope p' = -7.2909 MPa/K
Curvature parts [kPa/K2]: heat capacity, expansion, compression
 -2.4592, -3.6388, 1.0381
Curvature p'' from formula = -5.0600 kPa/K2
Shortcut with mean volume = -5.7130 kPa/K2
Terms omitted by shortcut = 0.6531 kPa/K2
dT/dp = -137.158 K/GPa; d2T/dp2 = -13.056 K/GPa2
Solved line: T [K], p [GPa], p' [MPa/K], p'' solved, formula [kPa/K2]
 2000, 0.0000, -7.2909, -5.0600, -5.0600
 1700, 1.9717, -5.8926, -4.2846, -4.2846
 400, 6.6988, -1.7429, -2.8749, -2.8748
Q at T0: mono 51.9649, tet 54.7803 mJ/(mol K2)
Equal-volume case d2T/dp2: solved 2.1248, formula 2.1248 K/GPa2
Remainder ratios on halving step: 3.985, 7.979
Extrapolation from T0: T [K], linear, quadratic, solved p [GPa]
 1700, 2.1873, 1.9596, 1.9717
 400, 11.6654, 5.1886, 6.6988
Line reaches rough 4 GPa limit at T = 1302.2 K
Curvature correction at 1700 K: -0.2277 GPa
Neglected effects as pressure shifts at 1700 K (rough inputs):
 surface, 10 nm grain, 0.5 J/m2 lower in tet: -11.09 GPa
 grain size where surface shift = curvature correction: 487 nm
 field 2 MV/cm, permittivity difference 15: -0.0981 GPa
 shear stress 0.1 GPa, angle 9 deg: 0.585 GPa
 hysteresis 30 K: 0.177 GPa
Missing DCp of 2 J/(mol K) changes p'' at T0 by -1.797 kPa/K2
verified
```
